# Green-function transmission through a one-dimensional oxide channel, with validation: a program that tests the result

```python
"""Nonequilibrium Green functions for a coherent one-dimensional channel.

Results under test:
  * spectral bond current = T(E) * (f_left - f_right) on every bond;
  * flat band: T = 1 on the grid;
  * rectangular barrier of M sites and height U0:
      T = 1 / (1 + (U0/(2 t sin ka))**2 * (sin(M qa)/sin(qa))**2),
      cos(qa) = cos(ka) + U0/(2t), tending to the continuum formula as a -> 0.
Symbols: a grid spacing, t = hbar^2/(2 m a^2) hopping, E energy,
k and q wave numbers in lead and barrier, f lead occupations,
Gamma = -2 Im(Sigma) contact broadening, eta absorption in the channel.
Energies are in eV and lengths in nm. The left band edge is zero.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import eval_chebyu, expit

mass_ratio = 0.30
barrier_height = 0.10
barrier_width = 4.0
channel_length = 12.0
barrier_start = 4.0
base_spacing = 0.2
bias = 0.02
mu_left = 0.05
temperature = 300.0
mu_right = mu_left - bias
kT = const.k * temperature / const.e
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
current_unit = 2 * const.e**2 / const.h * 1e9   # nA per eV of integral


def hopping(a):
    return kinetic / a**2


def lead_sigma(E, edge, t):
    """Retarded self-energy of a uniform half-infinite lead."""
    c = 1 - (E - edge) / (2 * t)
    if abs(c) <= 1:
        phase = c + 1j * np.sqrt(1 - c * c)
    else:
        phase = c - np.sign(c) * np.sqrt(c * c - 1)
    return -t * complex(phase)


def channel_potential(a, height, drop=0.0):
    """Cell-centred potential; the drop is linear across the barrier."""
    x = (np.arange(round(channel_length / a)) + 0.5) * a
    s = (x - barrier_start) / barrier_width
    inside = (s > 0) & (s < 1)
    return height * inside - drop * np.clip(s, 0, 1)


def green_columns(E, U, t, sigma_l, sigma_r, eta=0.0):
    """First and last columns of the retarded Green function, in O(N)."""
    d = E + 1j * eta - 2 * t - U
    d = d.astype(complex)
    d[0] -= sigma_l
    d[-1] -= sigma_r
    n = len(d)
    g_left = np.empty(n, complex)
    g_right = np.empty(n, complex)
    g_left[0] = 1 / d[0]
    for j in range(1, n):
        g_left[j] = 1 / (d[j] - t * t * g_left[j - 1])
    g_right[-1] = 1 / d[-1]
    for j in range(n - 2, -1, -1):
        g_right[j] = 1 / (d[j] - t * t * g_right[j + 1])
    first = np.empty(n, complex)
    last = np.empty(n, complex)
    first[0] = g_right[0]
    for j in range(1, n):
        first[j] = -t * g_right[j] * first[j - 1]
    last[-1] = g_left[-1]
    for j in range(n - 2, -1, -1):
        last[j] = -t * g_left[j] * last[j + 1]
    return first, last


def solve_channel(E, U, a, drop=0.0, f_l=1.0, f_r=0.0, eta=0.0):
    """Transmission, bond currents, two contact currents, site density."""
    t = hopping(a)
    sl = lead_sigma(E, 0.0, t)
    sr = lead_sigma(E, -drop, t)
    gam_l, gam_r = -2 * sl.imag, -2 * sr.imag
    first, last = green_columns(E, U, t, sl, sr, eta)
    T = gam_l * gam_r * abs(first[-1])**2
    n_bond = (gam_l * f_l * first[1:] * first[:-1].conj()
              + gam_r * f_r * last[1:] * last[:-1].conj())
    n_site = gam_l * f_l * abs(first)**2 + gam_r * f_r * abs(last)**2
    bonds = 2 * t * n_bond.imag
    in_left = gam_l * (f_l * (-2 * first[0].imag) - n_site[0])
    out_right = gam_r * (n_site[-1] - f_r * (-2 * last[-1].imag))
    return T, bonds, in_left, out_right, n_site


def grid_formula(E, a):
    t = hopping(a)
    M = int(round(barrier_width / a))
    cos_k = 1 - E / (2 * t)
    cos_q = cos_k + barrier_height / (2 * t)
    strength = barrier_height / (2 * t * np.sqrt(1 - cos_k**2))
    return 1 / (1 + (strength * eval_chebyu(M - 1, cos_q))**2)


def continuum_formula(E):
    q = np.sqrt(complex((E - barrier_height) / kinetic))
    z = q * barrier_width
    ratio = 1.0 if abs(z) < 1e-8 else np.sin(z) / z
    factor = barrier_height**2 * barrier_width**2 / (4 * E * kinetic)
    return 1 / (1 + factor * (ratio**2).real)


def continuum_ode(E, drop):
    """Integrate the Schroedinger equation back from the outgoing wave."""
    k_l = np.sqrt(E / kinetic)
    k_r = np.sqrt((E + drop) / kinetic)

    def rhs(x, y):
        u = barrier_height - drop * x / barrier_width
        return [y[1], (u - E) / kinetic * y[0]]

    sol = solve_ivp(rhs, (barrier_width, 0.0), [1 + 0j, 1j * k_r],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    psi, slope = sol.y[:, -1]
    incident = (psi + slope / (1j * k_l)) / 2
    return k_r / k_l / abs(incident)**2


def energy_nodes(count):
    """Gauss nodes in sqrt(E), which removes the band-edge root."""
    x, w = np.polynomial.legendre.leggauss(count)
    s_max = np.sqrt(mu_left + 30 * kT)
    s = s_max * (x + 1) / 2
    return s**2, w * s_max / 2 * 2 * s


def fermi(E, mu):
    return expit(-(E - mu) / kT)


a = base_spacing
t = hopping(a)
E0 = 0.05
U_flat = channel_potential(a, 0.0)
U_bar = channel_potential(a, barrier_height)
U_bias = channel_potential(a, barrier_height, bias)
sites = len(U_bar)
M = int(round(barrier_width / a))

# Self-energy against a long lead built site by site with weak damping.
g = 0j
for _ in range(200000):
    g = 1 / (E0 + 1e-4j - 2 * t - t * t * g)
sigma0 = lead_sigma(E0, 0.0, t)
assert abs(t * t * g - sigma0) < 1e-3

# Recursion against dense inversion on the biased barrier.
sigma_r = lead_sigma(E0, -bias, t)
H = np.diag(2 * t + U_bias).astype(complex)
H -= t * (np.eye(sites, k=1) + np.eye(sites, k=-1))
H[0, 0] += sigma0
H[-1, -1] += sigma_r
dense = np.linalg.inv(E0 * np.eye(sites) - H)
first, last = green_columns(E0, U_bias, t, sigma0, sigma_r)
assert np.allclose(first, dense[:, 0], rtol=1e-8, atol=1e-11)
assert np.allclose(last, dense[:, -1], rtol=1e-8, atol=1e-11)

# Flat band, with exact and with approximate contacts.
flat_energies = np.linspace(0.01, 0.30, 30)
flat_T = np.array([solve_channel(E, U_flat, a)[0] for E in flat_energies])
flat_error = np.max(abs(flat_T - 1))
assert flat_error < 1e-10
rough_T = []
for E in flat_energies:
    ka = np.sqrt(E / kinetic) * a
    rough_sigma = -t * (1 + 1j * ka)
    col, _ = green_columns(E, U_flat, t, rough_sigma, rough_sigma)
    rough_T.append((2 * t * ka)**2 * abs(col[-1])**2)
rough_min = min(rough_T)
assert rough_min < 1 - 1e-4

# Rectangular barrier: Green function, grid formula, continuum.
table = []
for E in (0.05, 0.10, 0.15):
    T_green = solve_channel(E, U_bar, a)[0]
    T_grid = grid_formula(E, a)
    T_cont = continuum_formula(E)
    assert abs(T_green - T_grid) < 1e-9
    assert abs(T_cont - continuum_ode(E, 0.0)) < 1e-7
    table.append((E, T_green, T_grid, T_cont))
top_limit = 1 / (1 + barrier_height * barrier_width**2 / (4 * kinetic))
assert abs(top_limit - continuum_ode(barrier_height, 0.0)) < 1e-7
E_res_grid = barrier_height + 2 * t * (1 - np.cos(np.pi / M))
E_res_cont = barrier_height + kinetic * (np.pi / barrier_width)**2
T_res = solve_channel(E_res_grid, U_bar, a)[0]
assert abs(T_res - 1) < 1e-9

# Grid refinement at fixed barrier width.
spacings = [0.4, 0.2, 0.1, 0.05]
refined = [solve_channel(E0, channel_potential(h, barrier_height), h)[0]
           for h in spacings]
errors = [T - continuum_formula(E0) for T in refined]
assert 3.8 < errors[1] / errors[2] < 4.2
assert 3.8 < errors[2] / errors[3] < 4.2

# Biased barrier against the continuum differential equation.
test_energies = [0.03, 0.06, 0.12, 0.15]
reference = np.array([continuum_ode(E, bias) for E in test_energies])
bias_errors = []
for h in (0.2, 0.1):
    U = channel_potential(h, barrier_height, bias)
    vals = [solve_channel(E, U, h, bias)[0] for E in test_energies]
    bias_errors.append(np.linalg.norm(np.array(vals) - reference))
bias_ratio = bias_errors[0] / bias_errors[1]
assert bias_errors[0] < 0.02 and 3.5 < bias_ratio < 4.5

# Spectral current conservation with both contacts injecting.
f_l, f_r = fermi(E0, mu_left), fermi(E0, mu_right)
T_b, bonds, i_l, i_r, _ = solve_channel(E0, U_bias, a, bias, f_l, f_r)
landauer = T_b * (f_l - f_r)
bond_error = np.max(abs(bonds - landauer))
assert bond_error < 1e-10
assert abs(i_l - landauer) < 1e-10 and abs(i_r - landauer) < 1e-10
closed = solve_channel(-0.01, U_bias, a, bias, 0.9, 0.8)
assert np.max(abs(closed[1])) < 1e-10

# Energy-integrated current on every bond.
energies, weights = energy_nodes(160)
bond_total = np.zeros(sites - 1)
flat_total = 0.0
for E, w in zip(energies, weights):
    fl, fr = fermi(E, mu_left), fermi(E, mu_right)
    bond_total += w * solve_channel(E, U_bias, a, bias, fl, fr)[1]
    flat_total += w * solve_channel(E, U_flat, a, 0.0, fl, fr)[1][0]
bond_total *= current_unit
flat_total *= current_unit
flat_exact = current_unit * kT * (np.logaddexp(0, mu_left / kT)
                                  - np.logaddexp(0, mu_right / kT))
assert abs(flat_total / flat_exact - 1) < 1e-8
current = bond_total.mean()
spread = np.ptp(bond_total) / current
assert spread < 1e-9
energies, weights = energy_nodes(40)
current_cont = current_unit * sum(
    w * continuum_ode(E, bias) * (fermi(E, mu_left) - fermi(E, mu_right))
    for E, w in zip(energies, weights))
assert abs(current / current_cont - 1) < 0.01

# Absorption in the channel removes current at a calculable rate.
eta = 1e-3
T_clean = solve_channel(E0, U_bar, a)[0]
_, lossy, in_l, out_r, dens = solve_channel(E0, U_bar, a, eta=eta)
loss = 2 * eta * dens.sum()
assert abs(in_l - out_r - loss) < 1e-10
assert np.allclose(lossy[:-1] - lossy[1:], 2 * eta * dens[1:-1], atol=1e-10)
assert loss > 1e-3

print(f"effective mass = {mass_ratio:.2f} m_e")
print(f"channel length = {channel_length:.1f} nm, sites = {sites}")
print(f"barrier width = {barrier_width:.1f} nm, barrier sites = {M}")
print(f"barrier height = {barrier_height:.2f} eV")
print(f"grid spacing = {a:.2f} nm")
print(f"hbar^2/(2m) = {kinetic:.6f} eV nm^2")
print(f"hopping t = {t:.5f} eV")
print(f"continuum lead wave number at 0.05 eV = {np.sqrt(E0/kinetic):.5f} 1/nm")
print(f"Sigma at 0.05 eV = {sigma0.real:.5f} {sigma0.imag:+.5f} i eV")
print(f"Gamma at 0.05 eV = {-2*sigma0.imag:.5f} eV")
print(f"flat band, 0.01 to 0.30 eV: max |T-1| = {flat_error:.1e}")
print(f"flat band, approximate contacts: min T = {rough_min:.6f}")
for E, Tg, Tl, Tc in table:
    print(f"E = {E:.2f} eV: T Green = {Tg:.6f}, grid formula = {Tl:.6f}, "
          f"continuum = {Tc:.6f}")
print(f"first resonance: grid = {E_res_grid:.6f} eV, "
      f"continuum = {E_res_cont:.6f} eV")
print(f"T at grid resonance = {T_res:.8f}")
for h, T, err in zip(spacings, refined, errors):
    print(f"E = 0.05 eV, a = {h:.2f} nm: T = {T:.8f}, error = {err:.3e}")
print(f"error ratios on halving a = {errors[0]/errors[1]:.3f}, "
      f"{errors[1]/errors[2]:.3f}, {errors[2]/errors[3]:.3f}")
print(f"bias = {bias:.2f} V, temperature = {temperature:.0f} K")
print(f"kT = {kT:.6f} eV")
print(f"chemical potentials = {mu_left:.2f}, {mu_right:.2f} eV")
print(f"biased barrier error ratio on halving a = {bias_ratio:.3f}")
print(f"biased T at 0.05 eV = {T_b:.6f}")
print(f"occupations at 0.05 eV: left = {f_l:.6f}, right = {f_r:.6f}")
print(f"spectral current T(fL-fR) at 0.05 eV = {landauer:.8f}")
print(f"largest bond deviation at 0.05 eV = {bond_error:.1e}")
print(f"current prefactor 2e^2/h = {current_unit:.3f} nA/V")
print(f"flat-band test current: quadrature = {flat_total:.4f} nA, "
      f"closed form = {flat_exact:.4f} nA")
print(f"barrier current, grid = {current:.4f} nA")
print(f"barrier current, continuum = {current_cont:.4f} nA")
print(f"relative difference = {100*(current/current_cont-1):.4f} percent")
print(f"relative spread over bonds = {spread:.1e}")
print(f"absorption eta = {1000*eta:.1f} meV, unbiased, E = 0.05 eV")
print(f"T without absorption = {T_clean:.6f}")
print(f"with absorption: entering = {in_l:.6f}, leaving = {out_r:.6f}")
print(f"absorbed current 2 eta sum(n) = {loss:.6f}")
print("success")
```

Running it gives:

```
effective mass = 0.30 m_e
channel length = 12.0 nm, sites = 60
barrier width = 4.0 nm, barrier sites = 20
barrier height = 0.10 eV
grid spacing = 0.20 nm
hbar^2/(2m) = 0.126999 eV nm^2
hopping t = 3.17499 eV
continuum lead wave number at 0.05 eV = 0.62746 1/nm
Sigma at 0.05 eV = -3.14999 -0.39765 i eV
Gamma at 0.05 eV = 0.79530 eV
flat band, 0.01 to 0.30 eV: max |T-1| = 1.2e-14
flat band, approximate contacts: min T = 0.981456
E = 0.05 eV: T Green = 0.026166, grid formula = 0.026166, continuum = 0.026081
E = 0.10 eV: T Green = 0.239543, grid formula = 0.239543, continuum = 0.240986
E = 0.15 eV: T Green = 0.894791, grid formula = 0.894791, continuum = 0.895851
first resonance: grid = 0.178179 eV, continuum = 0.178340 eV
T at grid resonance = 1.00000000
E = 0.05 eV, a = 0.40 nm: T = 0.02641388, error = 3.325e-04
E = 0.05 eV, a = 0.20 nm: T = 0.02616574, error = 8.437e-05
E = 0.05 eV, a = 0.10 nm: T = 0.02610254, error = 2.117e-05
E = 0.05 eV, a = 0.05 nm: T = 0.02608667, error = 5.297e-06
error ratios on halving a = 3.941, 3.985, 3.996
bias = 0.02 V, temperature = 300 K
kT = 0.025852 eV
chemical potentials = 0.05, 0.03 eV
biased barrier error ratio on halving a = 4.019
biased T at 0.05 eV = 0.041669
occupations at 0.05 eV: left = 0.500000, right = 0.315693
spectral current T(fL-fR) at 0.05 eV = 0.00767979
largest bond deviation at 0.05 eV = 1.1e-15
current prefactor 2e^2/h = 77480.917 nA/V
flat-band test current: quadrature = 1274.0807 nA, closed form = 1274.0807 nA
barrier current, grid = 164.4338 nA
barrier current, continuum = 164.9311 nA
relative difference = -0.3015 percent
relative spread over bonds = 2.5e-14
absorption eta = 1.0 meV, unbiased, E = 0.05 eV
T without absorption = 0.026166
with absorption: entering = 0.148176, leaving = 0.022876
absorbed current 2 eta sum(n) = 0.125299
success
```
